# The 1.1 V Onset of Valence-Band Tunnelling through Gate Silica: verification in Python

```python
"""Onset of valence-band electron tunnelling: p-silicon / silica / n-plus gate.

Result under test: with flat gate bands and at zero temperature, electrons in
band at the silicon surface can enter empty gate states only if
q*Vox > gap + zeta.  Below that drop a residual current
passes through the bent silicon gap at the surface.

Symbols: Vox oxide drop (V); gap silicon band gap (eV); zeta gate Fermi level
above the gate conduction edge (eV); psi substrate band bending (V);
E total energy from the gate conduction edge (eV); e transverse energy (eV);
P two-band coupling (eV nm), with P^2 k^2 = (E-Ec)(E-Ev).
Lengths in nm, fields in V/nm, densities in cm^-3.
"""
from functools import lru_cache
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

# Rough typical parameters of a thin-oxide silicon transistor
TEMP = 300.0
KT = sc.k * TEMP / sc.e
K_SI, K_OX = 11.7, 3.9
NC, NV = 2.9e19, 3.1e19
N_ACC, N_GATE = 5e17, 1e20
GAP_OX, M_OX = 9.0, 0.6
HB2 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # eV nm^2
CHARGE = sc.e * 1e-12 / (sc.epsilon_0 * K_SI)      # V/nm^2 per cm^-3
J_UNIT = sc.m_e * sc.e**3 / (2 * np.pi**2 * sc.hbar**3) * 1e-4  # A/cm2/eV2
FIELD_MAX = 0.33
PSI_SEED = 1e-3
NODES = np.linspace(0.0, 9.0, 361)


def fermi_half(eta):
    """Normalised Fermi integral of order one half, scalar argument."""
    weight = NODES**2 * expit(eta - NODES**2)
    return 4 / np.sqrt(np.pi) * weight.sum() * (NODES[1] - NODES[0])


def gate_fermi(donors):
    return brentq(lambda x: NC * fermi_half(x / KT) - donors, -0.2, 0.5)


FERMI_BULK = KT * np.log(NV / N_ACC)               # EF - Ev in the bulk
ZETA = gate_fermi(N_GATE)
BASE = dict(gap=1.12, offset=3.1, m_si=0.2, t_ox=2.0, zeta=ZETA,
            kt=KT, flat=False, spacer=0.0, n_si=240, n_ox=60)


def model(**changes):
    return SimpleNamespace(**{**BASE, **changes})


def net_density(psi, gap):
    """Negative charge density of the substrate in units of -q."""
    electrons = NC * fermi_half((psi + FERMI_BULK - gap) / KT)
    return N_ACC * (1 - np.exp(-psi / KT)) + electrons


@lru_cache(maxsize=None)
def bending(gap):
    """Poisson solution, integrated from the bulk towards the surface."""
    def rhs(_, y):
        return [y[1], CHARGE * net_density(y[0], gap)]

    def stop(_, y):
        return y[1] - FIELD_MAX
    stop.terminal = True
    debye = np.sqrt(KT / (CHARGE * N_ACC))
    return solve_ivp(rhs, (0, 400), [PSI_SEED, PSI_SEED / debye],
                     method="DOP853", rtol=1e-8, atol=1e-10,
                     events=stop, dense_output=True)


def surface(vox, m):
    """Surface field, position on the Poisson trajectory, bending there."""
    field = vox / m.t_ox * K_OX / K_SI
    run = bending(m.gap)
    end = brentq(lambda s: run.sol(s)[1] - field, 0, run.t[-1])
    return field, end, run.sol(end)[0]


def stack(vox, m):
    """Layers from gate to bulk: width, Ec, Ev, P, transverse factor."""
    p_ox = np.sqrt(HB2 / M_OX * GAP_OX)
    p_si = np.sqrt(HB2 / m.m_si * m.gap)
    ev_surface = vox - m.gap
    layers = []
    for u in (np.arange(m.n_ox) + 0.5) / m.n_ox:
        ec = m.offset + vox * u
        layers.append((m.t_ox / m.n_ox, ec, ec - GAP_OX, p_ox,
                       m.m_si / M_OX))
    if m.flat:
        return layers, ev_surface
    field, end, psi_s = surface(vox, m)
    if m.spacer > 0:            # charge-free silicon next to the oxide
        for u in (np.arange(12) + 0.5) / 12:
            ev = ev_surface + field * m.spacer * u
            layers.append((m.spacer / 12, ev + m.gap, ev, p_si, 1.0))
    ev_start = ev_surface + field * m.spacer
    edges = end * np.linspace(0, 1, m.n_si + 1)**2
    middle = 0.5 * (edges[1:] + edges[:-1])
    psi = bending(m.gap).sol(end - middle)[0]
    for width, bend in zip(np.diff(edges), psi_s - psi):
        ev = ev_start + bend
        layers.append((width, ev + m.gap, ev, p_si, 1.0))
    return layers, ev_start + psi_s


def finish(c, v, energy, e, ev_bulk, m):
    """Transmission from the amplitudes carried back into the bulk."""
    s_gate = np.sqrt((energy - e) / (energy + m.gap + e))
    s_bulk = np.sqrt((ev_bulk + m.gap + e - energy)
                     / (ev_bulk - e - energy))
    incident = 0.5 * (c + v / s_bulk)
    return s_gate / (s_bulk * np.abs(incident)**2)


def transmission(energy, e, layers, ev_bulk, m):
    """Start with the outgoing gate wave and step back to the bulk."""
    c = np.ones_like(energy) + 0j
    v = np.sqrt((energy - e) / (energy + m.gap + e)) + 0j
    for width, ec, ev, p, ratio in layers:
        a = energy - ev + ratio * e
        b = energy - ec - ratio * e
        k = np.sqrt(a * b + 1e-14 + 0j) / p
        cs, sn = np.cos(k * width), np.sin(k * width) / (k * p)
        c, v = c * cs - 1j * a * sn * v, v * cs - 1j * b * sn * c
    return finish(c, v, energy, e, ev_bulk, m)


def current(vox, m, in_band=False, n_e=64, n_t=16):
    """Current density in A/cm2; in_band keeps E below the surface edge."""
    layers, ev_bulk = stack(vox, m)
    top = vox - m.gap if in_band else ev_bulk
    low = max(0.0, m.zeta - 12 * m.kt)
    if top <= low:
        return 0.0
    x, wx = np.polynomial.legendre.leggauss(n_e)
    y, wy = np.polynomial.legendre.leggauss(n_t)
    energy = (low + (top - low) * (x + 1) / 2)[:, None]
    limit = np.minimum(energy, top - energy)
    e = limit * (y + 1)[None, :] / 2
    weight = (top - low) / 2 * wx[:, None] * limit / 2 * wy[None, :]
    energy = energy + 0 * e
    ef_bulk = ev_bulk + m.kt * np.log(NV / N_ACC)
    filling = (expit((ef_bulk - energy) / m.kt)
               - expit((m.zeta - energy) / m.kt))
    t = transmission(energy, e, layers, ev_bulk, m)
    return J_UNIT * m.m_si * np.sum(weight * t * filling)


base = model()
v_on = base.gap + ZETA
field_on, end_on, psi_on = surface(v_on, base)

# Poisson trajectory against its energy integral
integral = quad(lambda p: net_density(p, base.gap), 0, psi_on,
                points=[0.8 * psi_on, 0.95 * psi_on], limit=200)[0]
assert abs(np.sqrt(2 * CHARGE * integral) / field_on - 1) < 2e-3

# Layered transmission against direct integration of the wave equation
V_TEST = 1.0
layers_t, evb_t = stack(V_TEST, base)
_, end_t, psi_t = surface(V_TEST, base)
E_TEST = 0.15
P_OX = np.sqrt(HB2 / M_OX * GAP_OX)
P_SI = np.sqrt(HB2 / base.m_si * base.gap)


def wave_oxide(x, y):
    ec = base.offset + V_TEST * x / base.t_ox
    return [-1j * (E_TEST - ec + GAP_OX) * y[1] / P_OX,
            -1j * (E_TEST - ec) * y[0] / P_OX]


def wave_silicon(x, y):
    ev = V_TEST - base.gap + psi_t - bending(base.gap).sol(end_t - x)[0]
    return [-1j * (E_TEST - ev) * y[1] / P_SI,
            -1j * (E_TEST - ev - base.gap) * y[0] / P_SI]


start = np.array([1, np.sqrt(E_TEST / (E_TEST + base.gap))], complex)
mid = solve_ivp(wave_oxide, (0, base.t_ox), start, rtol=1e-8).y[:, -1]
mid_scale = np.abs(mid).max()
out = solve_ivp(wave_silicon, (0, end_t), mid / mid_scale,
                rtol=1e-7, atol=1e-9).y[:, -1] * mid_scale
t_direct = finish(out[0], out[1], E_TEST, 0.0, evb_t, base)
t_layer = transmission(np.array([E_TEST]), 0.0, layers_t, evb_t, base)[0]
assert abs(t_layer / t_direct - 1) < 0.02
assert 0 < t_layer < 1

# Tunnelling exponent with matching factors against full transmission.
# Slowly-varying-wave formula: agreement within a factor of two is asked,
# because the silicon barrier is only about two decay lengths thick at the
# lowest energy.
wkb_rows = []
for delta in (0.2, 0.3, 0.4, 0.5):
    en = V_TEST - base.gap + delta
    act_ox = act_si = 0.0
    for i, (width, ec, ev, p, _) in enumerate(layers_t):
        step = np.sqrt(max((en - ev) * (ec - en), 0.0)) / p * width
        if i < base.n_ox:
            act_ox += step
        else:
            act_si += step
    r_si = np.sqrt((base.gap - delta) / delta)
    ec_near = base.offset + V_TEST
    r_near = np.sqrt((ec_near - en) / (en - ec_near + GAP_OX))
    r_gate = np.sqrt((base.offset - en) / (en - base.offset + GAP_OX))
    s_gate = np.sqrt(en / (en + base.gap))
    match = (4 * r_si * r_near / (r_si + r_near)**2
             * 4 * r_gate * s_gate / (r_gate**2 + s_gate**2))
    t_wkb = match * np.exp(-2 * (act_ox + act_si))
    t_full = transmission(np.array([en]), 0.0, layers_t, evb_t, base)[0]
    assert abs(np.log(t_wkb / t_full)) < np.log(2)
    wkb_rows.append((delta, 2 * act_si, 2 * act_ox, t_full, t_wkb))

# Ideal onset: flat substrate, practically zero temperature
ideal = model(flat=True, kt=1e-6)
j_a, j_b = (current(v_on + w, ideal) for w in (0.004, 0.008))
power = np.log(j_b / j_a) / np.log(2)
assert abs(power - 2.5) < 0.1

# Grid convergence of the full current
j_on = current(v_on, base)
j_fine = current(v_on, model(n_si=480, n_ox=120), n_e=110, n_t=28)
assert abs(j_fine / j_on - 1) < 0.03


def shift(**changes):
    """Change of Vox that restores the base current at threshold."""
    m = model(**changes)
    return brentq(lambda v: np.log(current(v, m) / j_on),
                  v_on - 0.25, v_on + 0.45, xtol=1e-3) - v_on


shift_gap = shift(gap=base.gap + 0.2)
shift_fermi = shift(zeta=ZETA + 0.1)
shift_barrier = shift(offset=base.offset + 0.4)
assert abs(shift_gap - 0.2) < 0.04
assert 0.05 < shift_fermi < 0.12
assert abs(shift_barrier) < 0.05

# Current against oxide drop
drops = np.arange(0.7, 1.65, 0.1)
total = np.array([current(v, base) for v in drops])
direct = np.array([current(v, base, in_band=True) for v in drops])
share = direct / total
assert np.all(np.diff(total) > 0) and np.all(np.diff(share) >= 0)
j_low = current(v_on - 0.3, base)
j_high = current(v_on + 0.3, base)
decades_below = np.log10(j_on / j_low)
decades_above = np.log10(j_high / j_on)
assert decades_below > decades_above


def gate_drop(vox):
    """Band bending in the gate for its real doping."""
    target = (vox / base.t_ox * K_OX / K_SI)**2

    def excess(u):
        area = quad(lambda w: N_GATE - NC * fermi_half((ZETA - w) / KT),
                    0, u)[0]
        return 2 * CHARGE * area - target
    return brentq(excess, 1e-4, 1.5)


phi_gate = gate_drop(base.gap)
ev_bulk_on = v_on - base.gap + psi_on
vg_on = ev_bulk_on + FERMI_BULK - ZETA
GAP_SLOPE = -0.27e-3       # eV/K, rough

print(f"Temperature {TEMP:.0f} K, kT {KT:.4f} eV")
print(f"Silicon gap {base.gap:.2f} eV, oxide {base.t_ox:.1f} nm")
print(f"Oxide barrier {base.offset:.1f} eV, oxide gap {GAP_OX:.1f} eV")
print(f"Masses: silicon {base.m_si:.2f}, oxide {M_OX:.2f} m0")
print(f"Permittivities: silicon {K_SI:.1f}, oxide {K_OX:.1f}")
print(f"Band densities Nc {NC:.1e}, Nv {NV:.1e} cm^-3")
print(f"Acceptors {N_ACC:.0e}, gate donors {N_GATE:.0e} cm^-3")
for donors in (5e19, 1e20, 2e20):
    z = gate_fermi(donors)
    print(f"Donors {donors:.0e} cm^-3: zeta {z:.3f} eV, "
          f"threshold {base.gap + z:.3f} V")
print(f"At threshold: oxide field {10 * v_on / base.t_ox:.2f} MV/cm")
print(f"  silicon surface field {10 * field_on:.2f} MV/cm")
print(f"  surface bending {psi_on:.3f} V")
print(f"  bulk EF - Ev {FERMI_BULK:.3f} eV")
print(f"  gate voltage {vg_on:.3f} V")
print(f"Ideal onset power of W: {power:.3f}")
print("Vox (V), total J (A/cm2), in-band J (A/cm2), share")
for v, jt, jd, sh in zip(drops, total, direct, share):
    print(f"  {v:.1f}  {jt:.2e}  {jd:.2e}  {sh:.3f}")
print(f"J at threshold {j_on:.2e} A/cm2")
print(f"Decades over 0.3 V below threshold {decades_below:.2f}")
print(f"Decades over 0.3 V above threshold {decades_above:.2f}")
print(f"Vox {V_TEST:.1f} V: height above surface Ev (eV),")
print("  2S silicon, 2S oxide, T full, T formula")
for d, s1, s2, tf, tw in wkb_rows:
    print(f"  {d:.1f}  {s1:.2f}  {s2:.2f}  {tf:.2e}  {tw:.2e}")
print("Shift of Vox at fixed current:")
print(f"  silicon gap +0.2 eV: {shift_gap:+.3f} V")
print(f"  gate Fermi level +0.1 eV: {shift_fermi:+.3f} V")
print(f"  oxide barrier +0.4 eV: {shift_barrier:+.3f} V")
print("Neglected effects:")
print(f"  gate bending at Vox {base.gap:.2f} V: {phi_gate:.3f} V")
for label, change in (("charge moved 0.5 nm inward", dict(spacer=0.5)),
                      ("silicon mass 0.3 m0", dict(m_si=0.3))):
    m = model(**change)
    j0, j1 = current(v_on, m), current(v_on - 0.3, m)
    print(f"  {label}: J ratio {j0 / j_on:.2f},")
    print(f"    decades over 0.3 V below {np.log10(j0 / j1):.2f}")
print(f"  gap change for +100 K (rough): {100 * GAP_SLOPE:+.3f} eV")
print("ALL CHECKS PASSED")
```

Output:

```
Temperature 300 K, kT 0.0259 eV
Silicon gap 1.12 eV, oxide 2.0 nm
Oxide barrier 3.1 eV, oxide gap 9.0 eV
Masses: silicon 0.20, oxide 0.60 m0
Permittivities: silicon 11.7, oxide 3.9
Band densities Nc 2.9e+19, Nv 3.1e+19 cm^-3
Acceptors 5e+17, gate donors 1e+20 cm^-3
Donors 5e+19 cm^-3: zeta 0.029 eV, threshold 1.149 V
Donors 1e+20 cm^-3: zeta 0.062 eV, threshold 1.182 V
Donors 2e+20 cm^-3: zeta 0.108 eV, threshold 1.228 V
At threshold: oxide field 5.91 MV/cm
  silicon surface field 1.97 MV/cm
  surface bending 1.127 V
  bulk EF - Ev 0.107 eV
  gate voltage 1.234 V
Ideal onset power of W: 2.493
Vox (V), total J (A/cm2), in-band J (A/cm2), share
  0.7  7.39e-14  0.00e+00  0.000
  0.8  1.12e-10  0.00e+00  0.000
  0.9  5.45e-08  0.00e+00  0.000
  1.0  6.72e-06  0.00e+00  0.000
  1.1  1.68e-04  0.00e+00  0.000
  1.2  1.17e-03  7.84e-05  0.067
  1.3  3.97e-03  1.30e-03  0.328
  1.4  9.26e-03  4.81e-03  0.519
  1.5  1.75e-02  1.10e-02  0.630
  1.6  2.91e-02  2.03e-02  0.697
J at threshold 8.83e-04 A/cm2
Decades over 0.3 V below threshold 4.65
Decades over 0.3 V above threshold 1.25
Vox 1.0 V: height above surface Ev (eV),
  2S silicon, 2S oxide, T full, T formula
  0.2  3.85  23.19  1.73e-12  1.94e-12
  0.3  8.55  23.06  2.70e-14  2.82e-14
  0.4  14.41  22.92  1.03e-16  1.07e-16
  0.5  21.25  22.77  1.43e-19  1.45e-19
Shift of Vox at fixed current:
  silicon gap +0.2 eV: +0.197 V
  gate Fermi level +0.1 eV: +0.058 V
  oxide barrier +0.4 eV: +0.024 V
Neglected effects:
  gate bending at Vox 1.12 V: 0.153 V
  charge moved 0.5 nm inward: J ratio 2.11,
    decades over 0.3 V below 3.82
  silicon mass 0.3 m0: J ratio 1.19,
    decades over 0.3 V below 5.40
  gap change for +100 K (rough): -0.027 eV
ALL CHECKS PASSED
```
